**Q.** You want to keep the ring terms of coupled-cluster doubles (CCD) and still use antisymmetrized integrals. Antisymmetry mixes rings with their exchange partners, so which equation do you mean?

**A.** I start from the CCD amplitude equation for a closed-shell Hartree-Fock (RHF) determinant with real canonical spin orbitals. Occupied orbitals are $i,j,k,l$, virtual ones $a,b,c,d$, and $\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle$. With $\Delta_{ia}=\epsilon_a-\epsilon_i$, the equation is

$$
\begin{aligned}
0={}&\langle ij\|ab\rangle+(\Delta_{ia}+\Delta_{jb})t_{ij}^{ab}
+\tfrac12\sum_{cd}\langle ab\|cd\rangle t_{ij}^{cd}+\tfrac12\sum_{kl}\langle ij\|kl\rangle t_{kl}^{ab}\\
&+P\sum_{kc}t_{ik}^{ac}\langle kb\|cj\rangle+\tfrac12P\sum_{klcd}t_{ik}^{ac}\langle kl\|cd\rangle t_{lj}^{db}+\dots
\end{aligned}
$$

Here $P$ adds the terms with $i\leftrightarrow j$ (minus sign), $a\leftrightarrow b$ (minus) and both swaps (plus). The dots are the other quadratic terms.

I drop the dots and the two sums with factor $\tfrac12$ in the first line, the ladders. Of the four linear ring terms I keep the unpermuted one and the doubly swapped one, which have plus signs. In the quadratic ring term these two are equal: relabelling $k\leftrightarrow l$, $c\leftrightarrow d$ turns one into the other. Their sum cancels the $\tfrac12$. The terms with a single swap are dropped.

Now treat each pair $ia$ as one index and define

$$
A_{ia,jb}=\Delta_{ia}\delta_{ij}\delta_{ab}+\langle aj\|ib\rangle,\quad B_{ia,jb}=\langle ij\|ab\rangle,\quad T_{ia,jb}=t_{ij}^{ab}.
$$

For real orbitals $\langle kb\|cj\rangle=\langle cj\|kb\rangle$, the interaction part of $A_{kc,jb}$. The kept linear terms are therefore matrix products from the right and from the left, and ring CCD reads

$$
B+AT+TA+TBT=0. \tag{1}
$$

$A$ and $B$ are symmetric. So is $T$, because $t_{ij}^{ab}=t_{ji}^{ba}$ merely relabels the two electrons.

**Q.** In ring CCD with plain Coulomb integrals the energy is $\tfrac12\mathrm{Tr}(BT)$. Why not keep that factor?

**A.** Look at the lowest order. With only $\Delta$ kept in $A$, and $TBT$ neglected, equation (1) gives

$$
t_{ij}^{ab}=-\frac{\langle ij\|ab\rangle}{\Delta_{ia}+\Delta_{jb}},\qquad
\mathrm{Tr}(BT)=-\sum_{ijab}\frac{\langle ij\|ab\rangle^2}{\Delta_{ia}+\Delta_{jb}}.
$$

Second-order perturbation theory (MP2) sums over distinct doubly excited determinants, $i<j$ and $a<b$. The free sum counts each of them four times, so $\mathrm{Tr}(BT)=4E_{\rm MP2}$ and

$$
E=\tfrac14\mathrm{Tr}(BT). \tag{2}
$$

This is also the CCD energy expression itself, $\tfrac14\sum\langle ij\|ab\rangle t_{ij}^{ab}$.

**Q.** That is counting. What happened to the other factor of two?

**A.** It is exchange, entered twice. Expand the square:

$$
\langle ij\|ab\rangle^2=\langle ij|ab\rangle^2+\langle ij|ba\rangle^2-2\langle ij|ab\rangle\langle ij|ba\rangle .
$$

The denominator does not change under $a\leftrightarrow b$, so the first two terms have equal sums. Hence

$$
E_{\rm MP2}=-\frac12\sum_{ijab}\frac{\langle ij|ab\rangle\big(\langle ij|ab\rangle-\langle ij|ba\rangle\big)}{\Delta_{ia}+\Delta_{jb}} .
$$

With a plain integral at one vertex and an antisymmetrized one at the other, the factor is $\tfrac12$. Antisymmetrizing the second vertex as well repeats every contribution, and $\tfrac14$ removes the repetition. If exchange is dropped altogether, $\tfrac12$ is right for the direct part.

**Q.** Does $\tfrac14$ then count the rings correctly at higher order?

**A.** No, it fails at third order. Let $A'$ be the interaction part of $A$, and $T_1$ the first-order amplitudes. The next order of (1) is

$$
(\Delta_{ia}+\Delta_{jb})(T_2)_{ia,jb}=-(A'T_1+T_1A')_{ia,jb}.
$$

Since $B$ divided by the denominator is $-T_1$, element by element,

$$
\tfrac14\mathrm{Tr}(BT_2)=\tfrac14\mathrm{Tr}\big[T_1(A'T_1+T_1A')\big]=\tfrac12\mathrm{Tr}(T_1A'T_1).
$$

In full CCD all four linear ring terms are present. $T_1$ is antisymmetric under $i\leftrightarrow j$ and under $a\leftrightarrow b$, so each of the four contributes equally, and the full third-order ring energy is $\mathrm{Tr}(T_1A'T_1)$. Ring CCD with $\tfrac14$ has half of it. The factor $\tfrac12$ would give all of it, but would double MP2.

**Q.** How large is this in a molecule?

**A.** Take LiH at 3.0 bohr in the 6-31G basis. I use Rydberg units: energies in Ry, lengths in bohr, electron repulsion $2/r_{12}$. Equation (1) is the same in any energy unit. Its solution by iteration gives these correlation energies:

| Expression | Energy (Ry) |
|---|---:|
| MP2 | −0.0252 |
| $\tfrac14\mathrm{Tr}(BT)$ | −0.0561 |
| $\tfrac12\mathrm{Tr}(BT)-E_{\rm MP2}$ | −0.0871 |
| $\tfrac12\sum\langle ij\vert ab\rangle t_{ij}^{ab}$ | −0.0357 |
| full CI | −0.0379 |

Full configuration interaction (CI) is exact within this small basis; it leaves out what a larger basis would add. At third order the rings give $-0.02383$ Ry and the ladders $+0.01648$ Ry, in total $-0.00735$ Ry. Ring CCD with $\tfrac14$ contains $-0.0119$ Ry, half the ring part, and none of the ladders. The correct start at MP2 does not make the result accurate: here it overshoots full CI by 0.018 Ry.

**Q.** The fourth row is a different formula. Does it start at MP2 too?

**A.** Yes, so (2) is not the only possible choice. For antisymmetric $t$, relabelling $a\leftrightarrow b$ in the exchange part gives

$$
-\tfrac14\sum\langle ij|ba\rangle t_{ij}^{ab}=-\tfrac14\sum\langle ij|ab\rangle t_{ij}^{ba}=+\tfrac14\sum\langle ij|ab\rangle t_{ij}^{ab},
$$

and the two expressions agree. The first-order amplitudes are antisymmetric. The converged ones are not, because the terms with a single swap were dropped: in LiH the largest $|t_{ij}^{ab}+t_{ij}^{ba}|$ is 0.052. What is needed is $\tfrac14$ when $T$ is contracted with the antisymmetrized $B$. I keep that form.

**Q.** Now the complex solutions. Equation (1) has real coefficients. Why should $T$ not stay real?

**A.** A quadratic equation with real coefficients can have complex roots. For a single pair, $b+2at+bt^2=0$ and

$$
t=\frac{-a+\sqrt{(a+b)(a-b)}}{b},
$$

where this root vanishes with $b$ when $a>0$. It becomes complex when one of $a+b$, $a-b$ is negative and the other positive. For matrices set $K=A+B$ and $L=A-B$, and expand

$$
\begin{aligned}
(1+T)K(1+T)&=K+TK+KT+TKT,\\
(1-T)L(1-T)&=L-TL-LT+TLT.
\end{aligned}
$$

Subtract, using $K-L=2B$ and $K+L=2A$. The difference is $2(B+TA+AT+TBT)$, so (1) is equivalent to

$$
(1+T)K(1+T)=(1-T)L(1-T). \tag{3}
$$

**Q.** Can you solve that, or only rewrite it?

**A.** It can be solved. Let $K$ and $L$ be positive definite. Then $1+T$ is invertible: if $Tu=-u$ with $u\neq0$, the left side of (3) gives zero between $u^T$ and $u$, and the right side gives $4u^TLu>0$. Define $C=(1-T)(1+T)^{-1}$. It is symmetric and commutes with $T$, being a function of $T$. Multiplying (3) by $(1+T)^{-1}$ on both sides gives $K=CLC$, and therefore

$$
\big(L^{1/2}CL^{1/2}\big)^2=L^{1/2}KL^{1/2}.
$$

Let $\Omega$ be the positive square root of the right side. Then

$$
C=L^{-1/2}\,\Omega\,L^{-1/2},\qquad T=(1-C)(1+C)^{-1}. \tag{4}
$$

The second formula follows from $C(1+T)=1-T$. Since $C$ is positive definite, $1+C$ is invertible and $T$ is real. Without interaction $K=L=\Omega=\Delta$, so $C=1$ and $T=0$: this is the root connected to perturbation theory.

**Q.** What does $\Omega$ mean physically?

**A.** Its eigenvalues are the excitation frequencies $\omega$ of the random-phase approximation (RPA) with exchange. The RPA equations are $AX+BY=\omega X$ and $-BX-AY=\omega Y$. Their sum and difference are

$$
L(X-Y)=\omega(X+Y),\qquad K(X+Y)=\omega(X-Y).
$$

So $\omega^2$ is an eigenvalue of $LK$, which has the same eigenvalues as $L^{1/2}KL^{1/2}=\Omega^2$.

The energy follows from the trace of $A+BT$. Insert $A=(K+L)/2$, $B=(K-L)/2$, then $K=CLC$, $1-T=C(1+T)$ and $1+T=2(1+C)^{-1}$:

$$
\begin{aligned}
A+BT&=\tfrac12\big[K(1+T)+L(1-T)\big]=\tfrac12(CLC+LC)(1+T)\\
&=(1+C)\,LC\,(1+C)^{-1}.
\end{aligned}
$$

By (4), $LC=L^{1/2}\Omega L^{-1/2}$. Hence $A+BT$ has the eigenvalues $\omega$, and

$$
E=\tfrac14\Big(\sum\omega-\mathrm{Tr}A\Big). \tag{5}
$$

**Q.** Where does the triplet come in?

**A.** Through the spin sums. Let indices now mean spatial orbitals, and write $(ia|jb)=\langle ij|ab\rangle$. For excitations that keep the spin, the Coulomb part $(ia|jb)$ couples equal and opposite spins alike, while the exchange parts need equal spins. The sum and difference of the spin-up and spin-down excitations decouple:

$$
\begin{aligned}
A_s&=\Delta+2(ia|jb)-(ij|ab), & B_s&=2(ia|jb)-(ib|ja),\\
A_t&=\Delta-(ij|ab), & B_t&=-(ib|ja).
\end{aligned}
$$

In the spin-flip sector $A_t$ acts on each of the two flips, and $B_t$ couples one flip with the opposite one. If $T$ has the same off-diagonal form, its block obeys (1) with $A_t,B_t$, and the sector contributes $2\,\mathrm{Tr}(B_tT_t)$. So

$$
E=\tfrac14\big[\mathrm{Tr}(B_sT_s)+3\,\mathrm{Tr}(B_tT_t)\big]. \tag{6}
$$

Notice that $A_s-B_s=A_t-B_t$: the Coulomb terms cancel, and $L$ is common to both spins.

**Q.** You have matrices labelled "triplet". I asked about an instability of the Hartree-Fock solution, which concerns its energy.

**A.** $K_t$ is the curvature of that energy. Mix virtual orbitals into the occupied ones with small real coefficients $d_{ia}$, in spin orbitals. The determinant becomes $|0\rangle+|S\rangle+|D\rangle+\dots$, with singles $|S\rangle=\sum d_{ia}|{}_i^a\rangle$ and doubles of second order in $d$. Three facts are needed:

- $\langle0|H|S\rangle=0$, the Hartree-Fock condition;
- $\langle S|H-E_{\rm HF}|S\rangle=d^TAd$, since $A$ is the Hamiltonian matrix between singles, measured from $E_{\rm HF}$;
- $2\langle0|H|D\rangle=\sum d_{ia}d_{jb}\langle ij\|ab\rangle=d^TBd$.

Dividing by the norm $1+d^Td$ gives $E_{\rm HF}+d^T(A+B)d$ to second order. For opposite mixing of the two spins, $d=(\theta v,-\theta v)$, this becomes

$$
E(\theta)=E_{\rm HF}+2\theta^2\,v^TK_tv+\dots
$$

A negative eigenvalue of $K_t$ means that the energy falls when the up and down orbitals separate. This is the triplet instability.

In H$_2$ with the 6-31G basis, root finding on the lowest eigenvalue of $K_t$ puts the threshold at $R_c=2.251$ bohr. At $R_c+0.3$ bohr an unrestricted calculation started from separated orbitals converges 0.0135 Ry below RHF. At $R_c-0.3$ bohr it returns to the RHF energy.

**Q.** Beyond $R_c$ your square root is imaginary. Perhaps you chose a bad root, and another solution of (1) is still real.

**A.** No real symmetric solution exists while $L$ is positive definite and $K$ has a negative direction, $v^TKv<0$. Suppose $T$ were one.

1. If $1+T$ is invertible, put $x=(1+T)^{-1}v$. Between $x^T$ and $x$, the left side of (3) is $v^TKv<0$. The right side is $y^TLy\ge0$ with $y=(1-T)x$. Contradiction.
2. If $1+T$ is not invertible, some real $u\ne0$ has $Tu=-u$. The left side is zero and the right side is $4u^TLu>0$. Contradiction.

The theorem must be applied to the right matrices. In the spin-flip sector $A\pm B$ has $A_t$ on the diagonal and $\pm B_t$ off it. It splits into $A_t+B_t$ and $A_t-B_t$, so the full spin-orbital $A-B$ contains $K_t$ and is not positive definite beyond $R_c$. Amplitudes that conserve the spin projection, however, obey a closed equation in the spin-keeping sector. There $K$ consists of $K_s$ and $K_t$, and $L$ of two copies of $A_t-B_t$. For H$_2$ at 2.5 bohr the lowest eigenvalue of $A_t-B_t$ is 0.490 Ry and that of $K_t$ is $-0.109$ Ry, so the theorem applies to this sector and to the triplet block within it. From here on $K$ and $L$ mean the matrices of one spin block.

**Q.** Does a complex solution exist there, or does the equation simply fail?

**A.** Formula (4) still supplies one. $\Omega^2$ is real and symmetric, so it has real eigenvectors. Choose $\omega=+i|\omega|$ where $\omega^2<0$ and $\omega\ge0$ otherwise. Then $\Omega=\Omega_1+i\Omega_2$, with real symmetric parts and $\Omega_1$ without negative eigenvalues.

It remains to see that $1+C$ is invertible. If $Cu=-u$, put $w=L^{-1/2}u$; then $\Omega w=-Lw$, so $w^\dagger(\Omega+L)w=0$. But its real part, $w^\dagger(\Omega_1+L)w$, is positive for $w\neq0$. So $T$ exists, and the algebra leading to (5) did not require real $T$. The complex conjugate is a second solution.

With one soft spatial mode and the same choice of sign in all three triplet components, (5) and (6) give

$$
\mathrm{Im}\,E=\pm\tfrac34|\omega|. \tag{7}
$$

At 2.5 bohr $\omega^2=-0.0543$ Ry², so $|\omega|=0.2330$ Ry and $|\mathrm{Im}\,E|=0.75\times0.2330=0.1748$ Ry, or 2.38 eV. It is not a decay rate: the Hamiltonian is Hermitian and the exact ground-state energy is real. It signals that the RHF reference is no longer a minimum.

**Q.** Is $T$ already complex at the threshold itself?

**A.** No. There $K_t$ has a zero eigenvalue but no negative one, so $\Omega$ and $T$ are real. $T$ turns complex on passing through.

The soft mode does have a definite amplitude at that point. Let $K_tv=0$ and again $x=(1+T)^{-1}v$, where $T$ is the triplet block. The left side of (3) vanishes between $x^T$ and $x$, so the right side must too. Since $L$ is positive definite, $(1-T)x=0$. Then $Tx=x$, so $v=(1+T)x=2x$ and $Tv=v$: the amplitude has grown to one.

**Q.** Does the energy at least pass smoothly through $R_c$?

**A.** No, its slope diverges. The product of all triplet $\omega^2$ is $\det L\,\det K_t$. If one eigenvalue of $K_t$ crosses zero linearly, one $\omega^2$ does the same, and below the threshold

$$
\omega\approx\sqrt{c\,(R_c-R)},\qquad \frac{d}{dR}\Big(\tfrac34\omega\Big)\approx-\frac38\sqrt{\frac{c}{R_c-R}} .
$$

In H$_2$, $\omega=0.0333$ Ry at a distance of 0.004 bohr below $R_c$ and 0.0166 Ry at 0.001 bohr. A quarter of the distance gives half the frequency. The largest eigenvalue of $T_t$ rises from 0.892 to 0.945 between these points, and reaches 0.982 at 0.0001 bohr.

**Q.** Then the trouble should be visible before anything becomes complex.

**A.** It is. These are correlation energies of H$_2$ in Ry, with the lowest triplet $\omega^2$ in Ry² and the plus sign chosen in (7):

| $R$ (bohr) | $\omega^2$ | MP2 | Re ring | Im ring | full CI |
|---:|---:|---:|---:|---:|---:|
| 1.4 | 0.516 | −0.035 | −0.064 | 0 | −0.050 |
| 2.0 | 0.088 | −0.042 | −0.118 | 0 | −0.068 |
| 2.2 | 0.015 | −0.046 | −0.180 | 0 | −0.076 |
| 2.5 | −0.054 | −0.051 | −0.182 | 0.175 | −0.092 |
| 3.0 | −0.103 | −0.064 | −0.067 | 0.240 | −0.126 |

At 2.2 bohr the ring energy is still real, but more than twice the full CI value. Beyond $R_c$ the real part alone is not a usable energy. At 3.0 bohr it lies near MP2 while the imaginary part is larger than either.

**Q.** MP2 stays real throughout. Is the infinite summation of rings to blame?

**A.** Not by itself. MP2 needs only nonzero gaps $\Delta$ and never asks for the sign of $K_t$. But direct ring CCD, without exchange, also sums rings to infinite order. Its triplet $B$ is zero, so the triplet amplitudes on the branch connected to perturbation theory vanish. Its singlet matrices are $A=\Delta+2(ia|jb)$ and $B=2(ia|jb)$, hence

$$
L=\Delta,\qquad K=\Delta+4(ia|jb).
$$

The matrix $(ia|jb)$ has no negative eigenvalue, since $\sum x_{ia}x_{jb}(ia|jb)$ is twice the electrostatic self-energy of a charge distribution, up to the choice of units. With positive gaps $K$ and $L$ are positive definite and $T$ is real. At 2.5 bohr this method, with its factor $\tfrac12$, gives $-0.072$ Ry. The triplet problem needs the exchange integrals in $A_t$ and $B_t$, which can make $K_t$ negative.

**Q.** Does every Hartree-Fock instability make ring CCD complex?

**A.** The proof needs one of $K$, $L$ to be positive definite and the other to have a negative direction. It covers a singlet instability in $K_s$ as well. It also covers a negative direction of $L$ with positive $K$: replacing $T$ by $-T$ in (3) exchanges their roles. If both have negative directions, it decides nothing. The single pair shows why: with $a+b$ and $a-b$ both negative their product is positive, and $t$ is real although the reference is unstable. A real amplitude is therefore no proof of a stable reference.
